# Why an asymmetric harmonic interface does not rectify heat: verification in Python

```python
# Result under test: in a two-terminal harmonic structure with fixed force
# constants, exchanging the reservoir temperatures exactly reverses the steady
# heat current, however asymmetric the structure is.
# Symbols: m mass, k spring constant, k_bond interface spring, w angular
# frequency, s = 2(2 - cos qx - cos qy) for in-plane wavevector q (in 1/a),
# a lattice spacing, T temperature, J heat current (positive from first to
# second body). A body is a pair (m, k). "Swap change" is |J_fwd/J_rev| - 1.
import numpy as np
from scipy.constants import hbar, k as kB, atomic_mass, e as charge
from scipy.linalg import solve_continuous_lyapunov, eigh
from scipy.optimize import brentq

a = 0.25e-9
gold = (197 * atomic_mass, 24.0)
oxide = (70 * atomic_mass, 40.0)
k_bond = 10.0
T_hot, T_cold = 350.0, 300.0


def bose(w, T):
    return 1 / np.expm1(hbar * w / (kB * T))


def band(body, s):
    m, k = body
    return np.sqrt(k * s / m), np.sqrt(k * (s + 4) / m)


def phase(body, s, w):
    m, k = body
    return np.arccos(np.clip(1 - (m * w**2 / k - s) / 2, -1, 1))


def wave_transmission(source, drain, s, w):
    """Solve the two surface equations of motion for a wave from source."""
    (m1, k1), (m2, k2) = source, drain
    th, ph = phase(source, s, w), phase(drain, s, w)
    d1, d2 = m1 * w**2 - k1 * s, m2 * w**2 - k2 * s
    reflected = d1 - k1 * (1 - np.exp(1j * th)) - k_bond
    incoming = d1 - k1 * (1 - np.exp(-1j * th)) - k_bond
    passed = d2 - k2 * (1 - np.exp(1j * ph)) - k_bond
    t = k_bond * (incoming - reflected) / (reflected * passed - k_bond**2)
    return k2 * np.sin(ph) * abs(t)**2 / (k1 * np.sin(th))


def closed_transmission(left, right, s, w):
    zl = left[1] * (np.exp(-1j * phase(left, s, w)) - 1)
    zr = right[1] * (np.exp(-1j * phase(right, s, w)) - 1)
    return (4 * k_bond**2 * zl.imag * zr.imag
            / abs(zl * zr + k_bond * (zl + zr))**2)


def frequency_nodes(lo, hi, count):
    x, g = np.polynomial.legendre.leggauss(count)
    x, g = x * np.pi / 2, g * np.pi / 2
    half = (hi - lo)[:, None] / 2
    return (hi + lo)[:, None] / 2 + half * np.sin(x), half * np.cos(x) * g


def common_nodes(left, right, s, count=40):
    lo = np.maximum(band(left, s)[0], band(right, s)[0])
    hi = np.minimum(band(left, s)[1], band(right, s)[1])
    is_open = hi > lo
    w, dw = frequency_nodes(lo[is_open], hi[is_open], count)
    return s[is_open][:, None], w, dw


def channel_current(left, right, TL, TR, s, count=40):
    """Mean current per in-plane wavevector, in W; each side treated apart."""
    sv, w, dw = common_nodes(left, right, s, count)
    from_left = wave_transmission(left, right, sv, w) * bose(w, TL)
    from_right = wave_transmission(right, left, sv, w) * bose(w, TR)
    return np.sum(dw * hbar * w * (from_left - from_right)) / (2*np.pi*len(s))


def mesh(n):
    c = np.cos((np.arange(n) + 0.5) * np.pi / n)
    return (2 * (2 - c[:, None] - c[None, :])).ravel()


s_mesh = mesh(40)


def flux(left, right, TL, TR):
    return 3 / a**2 * channel_current(left, right, TL, TR, s_mesh)


# ---- closed transmission formula against wave matching from both sides
sv, w, dw = common_nodes(gold, oxide, s_mesh)
closed = closed_transmission(gold, oxide, sv, w)
for pair in ((gold, oxide), (oxide, gold)):
    assert np.allclose(wave_transmission(*pair, sv, w), closed,
                       rtol=1e-7, atol=1e-9)
assert closed.max() <= 1 + 1e-9

# ---- classical graded chain: covariance equation against transmission
mass = np.array([1.0, 1.0, 2.0, 3.0, 4.0, 4.0])
springs = [1.0, 1.4, 0.8, 1.2, 2.0]
K = np.diag([1.5, 1.5, 0.0, 0.0, 0.0, 0.0])
for i, spring in enumerate(springs):
    K[i:i+2, i:i+2] += spring * np.array([[1, -1], [-1, 1]])
step = 2.5e-4
grid = step * np.arange(1, 40001)


def chain_transmissions(friction):
    dyn = (K - grid[:, None, None]**2 * np.diag(mass)
           - 1j * grid[:, None, None] * np.diag(friction))
    G = np.linalg.inv(dyn)
    return lambda i, j: (4 * friction[i] * friction[j] * grid**2
                         * abs(G[:, i, j])**2)


def covariance_current(friction, TL, TR):
    n = len(mass)
    A = np.block([[np.zeros((n, n)), np.eye(n)],
                  [-K / mass[:, None], -np.diag(friction / mass)]])
    noise = np.zeros(2 * n)
    noise[n] = 2 * friction[0] * TL / mass[0]**2
    noise[-1] = 2 * friction[-1] * TR / mass[-1]**2
    X = solve_continuous_lyapunov(A, -np.diag(noise))
    return friction[0] * (TL / mass[0] - X[n, n])


two_ends = np.array([0.7, 0, 0, 0, 0, 0.3])
chain_fwd = covariance_current(two_ends, 3.0, 1.0)
chain_rev = covariance_current(two_ends, 1.0, 3.0)
chain_landauer = 2.0*step*chain_transmissions(two_ends)(0, 5).sum()/(2*np.pi)
assert abs(chain_fwd / chain_landauer - 1) < 1e-5
assert abs(chain_fwd + chain_rev) < 1e-9 * abs(chain_fwd)

# ---- same chain with a floating third reservoir on the third atom
with_probe = np.array([0.7, 0, 0.5, 0, 0, 0.3])
trans = chain_transmissions(with_probe)
t_lp, t_lr, t_pr = trans(0, 2), trans(0, 5), trans(2, 5)


def probe_current(TL, TR):
    def J(t, T1, T2):
        diff = 1 / np.expm1(grid / T1) - 1 / np.expm1(grid / T2)
        return step * np.sum(grid * t * diff) / (2 * np.pi)
    TP = brentq(lambda T: J(t_lp, TL, T) - J(t_pr, T, TR),
                min(TL, TR), max(TL, TR), xtol=1e-13)
    return J(t_lp, TL, TP) + J(t_lr, TL, TR)


def swap_change(current, T1, T2):
    return abs(current(T1, T2) / current(T2, T1)) - 1


probe_quantum = swap_change(probe_current, 0.45, 0.15)
probe_classical = swap_change(probe_current, 45.0, 15.0)
assert abs(probe_quantum) > 1e-3
assert abs(probe_classical) < 0.1 * abs(probe_quantum)

# ---- two finite quantum crystals joined at time zero, evolved exactly
n, s_one, T_a, T_b = 400, 0.3, 80.0, 40.0
masses = np.repeat([gold[0], oxide[0]], n)
stiff = np.diag(np.repeat([gold[1], oxide[1]], n) * s_one)
pair_matrix = np.array([[1.0, -1.0], [-1.0, 1.0]])
for i in range(2 * n - 1):
    if i != n - 1:
        stiff[i:i+2, i:i+2] += (gold if i < n else oxide)[1] * pair_matrix
apart = stiff / np.sqrt(np.outer(masses, masses))
stiff[n-1:n+1, n-1:n+1] += k_bond * pair_matrix
joined_ev, V = eigh(stiff / np.sqrt(np.outer(masses, masses)))
W = np.sqrt(joined_ev)
body_modes = [eigh(apart[:n, :n]), eigh(apart[n:, n:])]
early = np.linspace(0, 2e-12, 100)
late = np.linspace(1.5e-11, 3.8e-11, 500)
times = np.concatenate([early, late])[:, None]
cos_t, sin_t = np.cos(W * times), np.sin(W * times)
rows = {i: ((V[i] * cos_t) @ V.T, (V[i] * sin_t / W) @ V.T,
            (V[i] * sin_t * W) @ V.T) for i in (n - 1, n)}


def evolved_current(TL, TR):
    yy, pp = np.zeros((2*n, 2*n)), np.zeros((2*n, 2*n))
    for b, T in enumerate((TL, TR)):
        ev, U = body_modes[b]
        om = np.sqrt(ev)
        energy = hbar * om / 2 / np.tanh(hbar * om / (2 * kB * T))
        part = slice(b * n, (b + 1) * n)
        yy[part, part] = (U * (energy / ev)) @ U.T
        pp[part, part] = (U * energy) @ U.T

    def position_velocity(i, j):
        return (np.sum((rows[i][1] @ pp) * rows[j][0], axis=1)
                - np.sum((rows[i][0] @ yy) * rows[j][2], axis=1))
    both = position_velocity(n - 1, n) - position_velocity(n, n - 1)
    return k_bond / 2 * both / np.sqrt(gold[0] * oxide[0])


window = np.hanning(len(late))
window /= window.sum()
run_fwd, run_rev = evolved_current(T_a, T_b), evolved_current(T_b, T_a)
steady_fwd = window @ run_fwd[len(early):]
steady_rev = window @ run_rev[len(early):]
one = np.array([s_one])
steady_landauer = channel_current(gold, oxide, T_a, T_b, one, 200)
# finite waiting time leaves a small decaying remainder
assert abs(steady_fwd / steady_landauer - 1) < 0.01
assert abs(steady_rev / steady_fwd + 1) < 0.01
mismatch = abs(run_fwd + run_rev) / abs(steady_fwd)
early_mismatch = mismatch[:len(early)].max()
late_mismatch = mismatch[len(early):].max()
assert early_mismatch > 5 * late_mismatch

# ---- worked interface
J_fwd = flux(gold, oxide, T_hot, T_cold)
J_rev = flux(gold, oxide, T_cold, T_hot)
G = J_fwd / (T_hot - T_cold)
fine = 3/a**2 * channel_current(gold, oxide, T_hot, T_cold, mesh(70), 60)
assert abs(fine / J_fwd - 1) < 0.01
assert abs(J_rev / J_fwd + 1) < 1e-9
pinned_up = flux(gold, oxide, 40.0, 60.0)
pinned_down = flux(gold, oxide, 40.0, 20.0)
exchanged = flux(gold, oxide, 60.0, 40.0)
assert abs(pinned_up / pinned_down) > 1.1
assert abs(exchanged / pinned_up + 1) < 1e-9

# ---- stiffness that follows the temperature of each body
soft_gold, soft_oxide = 2e-4, 1e-4


def softened(body, rate, T):
    return body[0], body[1] * (1 - rate * (T - T_cold))


def soft_flux(TL, TR):
    return flux(softened(gold, soft_gold, TL),
                softened(oxide, soft_oxide, TR), TL, TR)


def soft_mirror_flux(TL, TR):
    return flux(softened(gold, soft_gold, TL),
                softened(gold, soft_gold, TR), TL, TR)


soft_change = swap_change(soft_flux, T_hot, T_cold)
mirror_change = swap_change(soft_mirror_flux, T_hot, T_cold)
assert abs(soft_change) > 1e-3 and abs(mirror_change) < 1e-9

# ---- one vibration between two weakly coupled baths, level by level
quantum, rate_L, rate_R = 20.0, 0.4, 0.1    # meV, 1/ps, 1/ps
kB_meV = kB / charge * 1e3


def ladder_current(TL, TR, shift, gL=rate_L, gR=rate_R, power_L=0):
    level = np.arange(80)
    gap = quantum + shift * level
    nL, nR = (1 / np.expm1(gap / (kB_meV * T)) for T in (TL, TR))
    cL = (level + 1) * gL * (gap / quantum)**power_L
    cR = (level + 1) * gR * (gap / quantum)**2
    ratio = (cL*nL + cR*nR) / (cL*(1 + nL) + cR*(1 + nR))
    P = np.concatenate([[1.0], np.cumprod(ratio)])
    P /= P.sum()
    return np.sum(gap * cL * (nL * P[:-1] - (1 + nL) * P[1:]))


shift = 1.0
ladder_harmonic = swap_change(lambda x, y: ladder_current(x, y, 0.0),
                              T_hot, T_cold)
ladder_anharmonic = swap_change(lambda x, y: ladder_current(x, y, shift),
                                T_hot, T_cold)
ladder_equal = swap_change(
    lambda x, y: ladder_current(x, y, shift, 0.1, 0.1, 2), T_hot, T_cold)
n_hot, n_cold = (1/np.expm1(quantum/(kB_meV*T)) for T in (T_hot, T_cold))
ladder_formula = quantum*rate_L*rate_R/(rate_L+rate_R)*(n_hot-n_cold)
ladder_J = ladder_current(T_hot, T_cold, 0.0)
assert abs(ladder_J / ladder_formula - 1) < 1e-8
assert abs(ladder_harmonic) < 1e-8 and abs(ladder_equal) < 1e-8
assert abs(ladder_anharmonic) > 1e-3

# ---- sizes of neglected effects, from rough typical inputs
# Each added layer is evaluated at the full reservoir temperatures, which
# overstates its swap change.
g_ep, kappa_ph = 2.5e16, 3.0               # W/m3K, W/mK at T_cold
film, kappa_film, film_slope = 5e-9, 1.0, 5e-4   # m, W/mK, 1/K


def R_electron(T_gold):
    return 1 / np.sqrt(g_ep * kappa_ph * T_cold / T_gold)


def R_film(T_oxide):
    return film / (kappa_film * (1 + film_slope * (T_oxide - T_cold)))


def series_change(R_forward, R_reverse):
    return (1 / G + R_reverse) / (1 / G + R_forward) - 1


electron_change = series_change(R_electron(T_hot), R_electron(T_cold))
film_change = series_change(R_film(T_cold), R_film(T_hot))
top_gold = np.sqrt(12 * gold[1] / gold[0])
top_oxide = np.sqrt(12 * oxide[1] / oxide[0])
lo, hi = band(oxide, s_mesh)
lo = np.maximum(lo, top_gold)
keep = hi > lo
w, dw = frequency_nodes(lo[keep], hi[keep], 40)
x = hbar * w / (2 * kB * (T_hot + T_cold) / 2)
ceiling = 3/a**2 * kB*np.sum(dw*(x/np.sinh(x))**2) / (2*np.pi*len(s_mesh))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Lattice spacing", a * 1e9, "nm")
show("Gold atom mass", gold[0] / atomic_mass, "u")
show("Mean HfO2 atom mass", oxide[0] / atomic_mass, "u")
show("Gold spring", gold[1], "N/m")
show("HfO2 spring", oxide[1], "N/m")
show("Interface spring", k_bond, "N/m")
show("Gold sound speed in model", a*np.sqrt(gold[1]/gold[0]), "m/s")
show("HfO2 sound speed in model", a*np.sqrt(oxide[1]/oxide[0]), "m/s")
show("Top gold frequency", top_gold / (2e12 * np.pi), "THz")
show("Top HfO2 frequency", top_oxide / (2e12 * np.pi), "THz")
show("Flux, gold 350 K, HfO2 300 K", J_fwd / 1e6, "MW/m2", 6)
show("Flux, gold 300 K, HfO2 350 K", J_rev / 1e6, "MW/m2", 6)
show("Interface conductance", G / 1e6, "MW/(m2 K)")
show("Finer-mesh flux change", 100 * (fine / J_fwd - 1), "%", 2)
show("Flux, gold 40 K, HfO2 60 K", pinned_up / 1e6, "MW/m2")
show("Flux, gold 40 K, HfO2 20 K", pinned_down / 1e6, "MW/m2")
show("Flux, gold 60 K, HfO2 40 K", exchanged / 1e6, "MW/m2")
show("Pinned-gold flux ratio, size", abs(pinned_up / pinned_down))
show("Classical chain, covariance, T=3,1", chain_fwd, "(model units)", 7)
show("Classical chain, swapped", chain_rev, "(model units)", 7)
show("Classical chain, transmission", chain_landauer, "(model units)", 7)
show("Joined crystals, one channel, s", s_one)
show("Joined crystals, 80 K to 40 K", steady_fwd * 1e12, "pW", 5)
show("Joined crystals, swapped", steady_rev * 1e12, "pW", 5)
show("Same channel, transmission", steady_landauer * 1e12, "pW", 5)
show("Largest sampled early |J_fwd+J_rev|/|J|", early_mismatch, "", 3)
show("Largest late |J_fwd+J_rev|/|J|", late_mismatch, "", 2)
show("Probe, quantum (T=0.45,0.15), swap change", 100*probe_quantum, "%", 3)
show("Probe, near-classical (T=45,15), swap change", 100*probe_classical, "%", 2)
show("Vibration quantum", quantum, "meV")
show("Anharmonic shift per level", shift, "meV")
show("Bath rate L at the quantum", rate_L, "1/ps")
show("Bath rate R at the quantum", rate_R, "1/ps")
show("Harmonic vibration current", ladder_J, "meV/ps")
show("Harmonic vibration swap change", 100 * ladder_harmonic, "%", 1)
show("Anharmonic vibration swap change", 100 * ladder_anharmonic, "%", 3)
show("Anharmonic, equal baths, swap change", 100 * ladder_equal, "%", 1)
show("Gold softening (rough)", soft_gold, "1/K")
show("HfO2 softening (rough)", soft_oxide, "1/K")
show("Softening swap change", 100 * soft_change, "%", 3)
show("Softening, gold on gold, swap change", 100 * mirror_change, "%", 1)
show("Electron-phonon coupling (rough)", g_ep, "W/(m3 K)")
show("Gold phonon conductivity (rough)", kappa_ph, "W/(m K)")
show("Electron-phonon conductance, 300 K", 1e-6/R_electron(T_cold),
     "MW/(m2 K)")
show("Electron-phonon swap change", 100 * electron_change, "%", 3)
show("HfO2 film thickness", film * 1e9, "nm")
show("HfO2 film conductivity (rough)", kappa_film, "W/(m K)")
show("HfO2 conductivity slope (rough)", film_slope, "1/K")
show("Film drop at the full interface flux", J_fwd*R_film(T_cold), "K", 3)
show("Film swap change", 100 * film_change, "%", 3)
show("Inelastic ceiling, HfO2 above gold band", ceiling / 1e6, "MW/(m2 K)")
show("Inelastic ceiling / conductance", ceiling / G, "", 3)
print("OK")
```

Running it gives:

```
Lattice spacing: 0.25 nm
Gold atom mass: 197 u
Mean HfO2 atom mass: 70 u
Gold spring: 24 N/m
HfO2 spring: 40 N/m
Interface spring: 10 N/m
Gold sound speed in model: 2141 m/s
HfO2 sound speed in model: 4638 m/s
Top gold frequency: 4.722 THz
Top HfO2 frequency: 10.23 THz
Flux, gold 350 K, HfO2 300 K: 905.719 MW/m2
Flux, gold 300 K, HfO2 350 K: -905.719 MW/m2
Interface conductance: 18.11 MW/(m2 K)
Finer-mesh flux change: 0.011 %
Flux, gold 40 K, HfO2 60 K: -273.4 MW/m2
Flux, gold 40 K, HfO2 20 K: 178.2 MW/m2
Flux, gold 60 K, HfO2 40 K: 273.4 MW/m2
Pinned-gold flux ratio, size: 1.534
Classical chain, covariance, T=3,1: 0.02851338 (model units)
Classical chain, swapped: -0.02851338 (model units)
Classical chain, transmission: 0.02851338 (model units)
Joined crystals, one channel, s: 0.3
Joined crystals, 80 K to 40 K: 182.96 pW
Joined crystals, swapped: -182.96 pW
Same channel, transmission: 182.95 pW
Largest sampled early |J_fwd+J_rev|/|J|: 7.03
Largest late |J_fwd+J_rev|/|J|: 0.00014
Probe, quantum (T=0.45,0.15), swap change: 20.1 %
Probe, near-classical (T=45,15), swap change: 0.0092 %
Vibration quantum: 20 meV
Anharmonic shift per level: 1 meV
Bath rate L at the quantum: 0.4 1/ps
Bath rate R at the quantum: 0.1 1/ps
Harmonic vibration current: 0.3303 meV/ps
Harmonic vibration swap change: -6e-13 %
Anharmonic vibration swap change: 1.24 %
Anharmonic, equal baths, swap change: -8e-14 %
Gold softening (rough): 0.0002 1/K
HfO2 softening (rough): 0.0001 1/K
Softening swap change: -1.48 %
Softening, gold on gold, swap change: 0 %
Electron-phonon coupling (rough): 2.5e+16 W/(m3 K)
Gold phonon conductivity (rough): 3 W/(m K)
Electron-phonon conductance, 300 K: 273.9 MW/(m2 K)
Electron-phonon swap change: -0.495 %
HfO2 film thickness: 5 nm
HfO2 film conductivity (rough): 1 W/(m K)
HfO2 conductivity slope (rough): 0.0005 1/K
Film drop at the full interface flux: 4.53 K
Film swap change: -0.203 %
Inelastic ceiling, HfO2 above gold band: 1367 MW/(m2 K)
Inelastic ceiling / conductance: 75.5
OK
```
